# Phase equilibria from sampled hulls, Newton equations and tangent distances: test program

```python
"""Global equilibrium of multicomponent regular solutions.
Result under test: amounts f and compositions x of coexisting phases minimise
the total free energy if and only if a common plane mu.x touches each phase and
the tangent distance D(x) = g(x) - mu.x is nowhere negative in any phase.
g(x) = kT sum x ln x + x.g0 + x.OMEGA.x/2, energy per atom in eV.
Components: W, Ti, Mo.  Phases: 0 = bcc, 1 = hcp.  z = overall composition.
Method: sampled hull (linear program), Newton equations, bounded global search.
Material parameters are rough model values, not an assessed database.
"""
import numpy as np
from scipy.constants import k as K_B, e as E_CHARGE
from scipy.linalg import null_space
from scipy.optimize import linprog, minimize_scalar
from scipy.special import xlogy

KB = K_B / E_CHARGE
OMEGA = np.array([[0, .26, 0], [.26, 0, .02], [0, .02, 0]], float)
HCP_COST = 0.15          # hcp minus bcc for W and Mo, eV
TI_HEAT, TI_TEMP = 0.043, 1155.0   # Ti hcp to bcc: heat (eV), temperature (K)
NAMES = ["bcc", "hcp"]
ZERO_SUM = null_space(np.ones((1, 3)))
EIGS = np.linalg.eigvalsh(ZERO_SUM.T @ OMEGA @ ZERO_SUM)
KAPPA = max(0.0, -EIGS[0])


def references(T):
    return np.array([[0, 0, 0],
                     [HCP_COST, -TI_HEAT * (1 - T / TI_TEMP), HCP_COST]])


def energy(x, g0, kT):
    return kT * xlogy(x, x).sum(-1) + x @ g0 + .5 * ((x @ OMEGA) * x).sum(-1)


def potentials(x, g0, kT):
    s = x @ OMEGA
    return kT * np.log(x) + g0 + s - .5 * (s * x).sum(-1, keepdims=True)


def simplex_grid(n):
    return np.array([(i, j, n - i - j) for i in range(n + 1)
                     for j in range(n + 1 - i)], float) / n


def descend(x, mu, g0, kT, steps=600):
    for _ in range(steps):
        a = (mu - g0 - x @ OMEGA) / kT
        x = np.exp(a - a.max(-1, keepdims=True))
        x = x / x.sum(-1, keepdims=True)
    return x


def tangent_minima(mu, T):
    """Local minima of D from many starts, for both phases."""
    kT, refs = KB * T, references(T)
    starts = (simplex_grid(10) + .02) / 1.06
    comps, labels, dist = [], [], []
    for ph in (0, 1):
        y = descend(starts, mu, refs[ph], kT)
        _, first = np.unique(np.round(y, 5), axis=0, return_index=True)
        for x in y[first]:
            comps.append(x)
            labels.append(ph)
            dist.append(energy(x, refs[ph], kT) - x @ mu)
    return np.array(comps), np.array(labels), np.array(dist)


def sampled_hull(points, labels, z, T):
    refs = references(T)
    cost = np.where(labels == 0, energy(points, refs[0], KB * T),
                    energy(points, refs[1], KB * T))
    res = linprog(cost, A_eq=points.T, b_eq=z, method="highs")
    assert res.status == 0
    return res.fun, res.eqlin.marginals, np.flatnonzero(res.x > 1e-9)


def newton_system(v, labels, z, T):
    """Residual and Jacobian; v packs ln x, amounts f and mu."""
    p, kT, refs = len(labels), KB * T, references(T)
    logs, f, mu = v[:3*p].reshape(p, 3), v[3*p:4*p], v[4*p:]
    x = np.exp(logs)
    R, J = np.zeros(4*p + 3), np.zeros((4*p + 3, 4*p + 3))
    for a in range(p):
        r = slice(3*a, 3*a + 3)
        s = OMEGA @ x[a]
        R[r] = kT * logs[a] + refs[labels[a]] + s - .5 * x[a] @ s - mu
        J[r, r] = kT * np.eye(3) + (OMEGA - s[None, :]) * x[a][None, :]
        J[r, 4*p:] = -np.eye(3)
        R[3*p + a] = x[a].sum() - 1
        J[3*p + a, r] = x[a]
        J[4*p:, r] = np.diag(f[a] * x[a])
        J[4*p:, 3*p + a] = x[a]
    R[4*p:] = f @ x - z
    return R, J


def newton(comps, labels, z, T):
    """Damped Newton; returns success, x, f, mu and residual history."""
    comps = np.array(comps)
    p, refs = len(labels), references(T)
    f = np.linalg.lstsq(comps.T, z, rcond=None)[0]
    mu = np.mean([potentials(comps[a], refs[labels[a]], KB * T)
                  for a in range(p)], axis=0)
    v, history, ok = np.concatenate([np.log(comps).ravel(), f, mu]), [], False
    for _ in range(60):
        with np.errstate(all="ignore"):
            R, J = newton_system(v, labels, z, T)
        if not (np.isfinite(R).all() and np.isfinite(J).all()):
            break
        history.append(np.abs(R).max())
        if history[-1] < 1e-12:
            ok = True
            break
        try:
            step = np.linalg.solve(J, -R)
        except np.linalg.LinAlgError:
            break
        v = v + step * min(1, 1 / max(np.abs(step[:3*p]).max(), 1e-30))
    x, f, mu = np.exp(v[:3*p].reshape(p, 3)), v[3*p:4*p], v[4*p:]
    if ok:
        ok = bool(f.min() > 0)
        for a in range(p):
            for b in range(a):
                if labels[a] == labels[b] and np.abs(x[a]-x[b]).max() < 1e-4:
                    ok = False
    return ok, x, f, mu, history


def equilibrium(z, T, n=20):
    kT, refs, grid = KB * T, references(T), simplex_grid(n)
    points = np.vstack([grid, grid])
    labels = np.repeat([0, 1], len(grid))
    first = None
    for cycle in range(1, 41):
        value, plane, active = sampled_hull(points, labels, z, T)
        new_x, new_l, new_d = tangent_minima(plane, T)
        if first is None:
            first = (value, new_d.min(), len(active))
        comps, kinds = [], []
        for q in active:
            y = descend((points[q] + 1e-3) / 1.003, plane, refs[labels[q]], kT)
            if not any(kinds[a] == labels[q] and
                       np.abs(comps[a] - y).max() < 1e-3
                       for a in range(len(kinds))):
                comps.append(y)
                kinds.append(int(labels[q]))
        ok, x, f, mu, _ = newton(comps, kinds, z, T)
        if ok:
            tx, tl, td = tangent_minima(mu, T)
            if td.min() > -1e-10:
                order = sorted(range(len(f)), key=lambda a: (kinds[a], -x[a, 0]))
                return (x[order], f[order], mu, [kinds[a] for a in order],
                        cycle, first)
            new_x, new_l = np.vstack([new_x, tx]), np.append(new_l, tl)
            new_d = np.append(new_d, td)
        add = new_d < -1e-12
        points = np.vstack([points, new_x[add]])
        labels = np.append(labels, new_l[add])
    raise AssertionError("equilibrium search did not converge")


def triangle_bound(cells, mu, g0, kT):
    """Rigorous lower bound of D on each triangle, and D at its centroid."""
    c = cells.mean(1)
    centre = energy(c, g0, kT) - c @ mu
    slope = kT * np.log(c) + g0 + c @ OMEGA - mu
    arms = cells - c[:, None, :]
    linear = np.einsum("nki,ni->nk", arms, slope).min(1)
    return centre + linear - .5*KAPPA*(arms**2).sum(2).max(1), centre


def convex_caps(x, kT):
    """Upper limits u: D is convex on the part of the simplex with x <= u."""
    lo, hi = 0.0, 1.0
    for _ in range(50):
        mid = (lo + hi) / 2
        H = ZERO_SUM.T @ (kT * np.diag(1 / (x + mid)) + OMEGA) @ ZERO_SUM
        if np.linalg.eigvalsh(H)[0] > 0:
            lo = mid
        else:
            hi = mid
    assert lo > 0
    return x + .999 * lo


def certify(x, labels, mu, T):
    """Prove D >= 0 everywhere, or return False; also count triangles."""
    kT, refs, count = KB * T, references(T), 0
    for ph in (0, 1):
        caps = [convex_caps(x[a], kT) for a in range(len(x)) if labels[a] == ph]
        cells = np.eye(3)[None, :, :]
        for _ in range(18):
            count += len(cells)
            low, centre = triangle_bound(cells, mu, refs[ph], kT)
            if centre.min() < -1e-9:
                return False, count
            keep = low <= 0
            for u in caps:
                keep &= ~(cells <= u).all(axis=(1, 2))
            cells = cells[keep]
            if len(cells) == 0:
                break
            a, b, c = cells[:, 0], cells[:, 1], cells[:, 2]
            ab, bc, ca = (a + b)/2, (b + c)/2, (c + a)/2
            cells = np.concatenate([np.stack(t, axis=1) for t in
                                    ((a, ab, ca), (ab, b, bc),
                                     (ca, bc, c), (ab, bc, ca))])
        else:
            return False, count
    return True, count


def interpolation_excess(x, mu, g0, kT, n):
    """Interpolated D at x from the grid triangle that contains x."""
    i, j = np.floor(n * x[:2]).astype(int)
    a, b = n * x[0] - i, n * x[1] - j
    if a + b <= 1:
        corners, weights = [(i, j), (i+1, j), (i, j+1)], [1-a-b, a, b]
    else:
        corners = [(i+1, j+1), (i, j+1), (i+1, j)]
        weights = [a+b-1, 1-a, 1-b]
    v = np.array([(p, q, n-p-q) for p, q in corners], float) / n
    return np.array(weights) @ (energy(v, g0, kT) - v @ mu)


T = 950.0
kT, refs = KB * T, references(T)
z = np.array([.60, .34, .06])
x, f, mu, labels, cycles, first = equilibrium(z, T)
G = mu @ z
assert labels == [0, 0, 1]
assert abs(G - sum(f[a] * energy(x[a], refs[labels[a]], kT)
                   for a in range(3))) < 1e-11

# Chemical potentials from derivatives of the extensive energy.
for a in range(3):
    for i in range(3):
        h = 1e-5 * x[a, i]
        up, down = x[a].copy(), x[a].copy()
        up[i] += h
        down[i] -= h
        diff = (up.sum() * energy(up/up.sum(), refs[labels[a]], kT)
                - down.sum() * energy(down/down.sum(), refs[labels[a]], kT))
        assert abs(diff / (2*h) - mu[i]) < 1e-6

# Jacobian by finite differences, then the order of one Newton step.
solution = np.concatenate([np.log(x).ravel(), f, mu])
_, J = newton_system(solution, labels, z, T)
J_num = np.zeros_like(J)
for i in range(len(solution)):
    d = np.zeros(len(solution))
    d[i] = 1e-5
    J_num[:, i] = (newton_system(solution+d, labels, z, T)[0]
                   - newton_system(solution-d, labels, z, T)[0]) / 2e-5
assert np.abs(J - J_num).max() < 1e-8
rng = np.random.default_rng(4)
direction = np.zeros(len(solution))
direction[:9] = rng.uniform(-1, 1, 9)
errors = []
for size in (2e-4, 1e-4):
    v = solution + size * direction
    R, J = newton_system(v, labels, z, T)
    errors.append(np.linalg.norm(v - np.linalg.solve(J, R) - solution))
newton_ratio = errors[0] / errors[1]
assert 3.6 < newton_ratio < 4.4
rough_start = x * np.exp(.1 * direction[:9].reshape(3, 3))
rough_start /= rough_start.sum(1, keepdims=True)
ok, x_again, _, _, history = newton(rough_start, labels, z, T)
assert ok and np.abs(x_again - x).max() < 1e-9

# Tangent descent never raises D when its eigenvalue condition holds.
assert EIGS[-1] <= 2 * kT
for ph in (0, 1):
    y = rng.dirichlet([.5, .5, .5], 500)
    for _ in range(50):
        new = descend(y, mu, refs[ph], kT, 1)
        rise = (energy(new, refs[ph], kT) - new @ mu
                - energy(y, refs[ph], kT) + y @ mu)
        assert rise.max() < 1e-13
        y = new

# Triangle bound against random interior points.
for scale in (1., .2, .03):
    base = rng.dirichlet([1, 1, 1], 300)
    cells = (1-scale)*base[:, None, :] + scale*rng.dirichlet([1, 1, 1], (300, 3))
    weights = rng.dirichlet([1, 1, 1], (300, 40))
    inside = np.einsum("nmk,nki->nmi", weights, cells)
    for ph in (0, 1):
        low, _ = triangle_bound(cells, mu, refs[ph], kT)
        D = energy(inside, refs[ph], kT) - inside @ mu
        assert (D >= low[:, None] - 1e-12).all()
stable, triangles = certify(x, labels, mu, T)
assert stable

# Independent fine hulls; 2e-7 allows for linear-program feasibility error.
assert first[0] + first[1] - 2e-7 <= G <= first[0] + 2e-7
hull_rows = []
for n in (20, 40, 80, 160):
    grid = simplex_grid(n)
    value, _, _ = sampled_hull(np.vstack([grid, grid]),
                               np.repeat([0, 1], len(grid)), z, T)
    limit = sum(f[a] * interpolation_excess(x[a], mu, refs[labels[a]], kT, n)
                for a in range(3))
    assert -2e-7 <= value - G <= limit + 2e-7
    hull_rows.append((n, value - G, limit))

# A converged but metastable pair must fail the global test.
ok, xm, fm, mum, _ = newton(x[:2], labels[:2], z, T)
assert ok
_, ml, md = tangent_minima(mum, T)
hcp_drive = md[ml == 1].min()
assert hcp_drive < -1e-6 and md[ml == 0].min() > -1e-10
assert not certify(xm, labels[:2], mum, T)[0]
assert mum @ z > G

# Oxide threshold by a linear program with an added Ti-oxide column.
grid = simplex_grid(20)
columns = np.vstack([x, grid, grid, [[0, 1, 0]]])
costs = np.concatenate([[energy(x[a], refs[labels[a]], kT) for a in range(3)],
                        energy(grid, refs[0], kT), energy(grid, refs[1], kT)])
lo, hi = mu[1] - .05, mu[1] + .05
for _ in range(22):
    mid = (lo + hi) / 2
    res = linprog(np.append(costs, mid), A_eq=columns.T, b_eq=z, method="highs")
    assert res.status == 0
    if res.x[-1] > 1e-8:
        lo = mid
    else:
        hi = mid
oxide_threshold = (lo + hi) / 2
assert abs(oxide_threshold - mu[1]) < 2e-6
mu_mixed = potentials(z, refs[0], kT)[1]
activity = np.exp((mu[1] - refs[1, 1]) / kT)
activity_mixed = np.exp((mu_mixed - refs[1, 1]) / kT)

# Short-range-order estimate checked on an exactly solvable chain (Z = 2).
a, b, w = .3, .7, .02
chain = minimize_scalar(
    lambda p: w*p + xlogy(a-p, a-p) + xlogy(b-p, b-p) + 2*xlogy(p, p)
    - xlogy(a, a) - xlogy(b, b), bounds=(.15, .27), method="bounded",
    options={"xatol": 1e-11}).fun
mean_field = w*a*b + xlogy(a, a) + xlogy(b, b)
assert abs((chain - mean_field) / (-(w*a*b)**2 / 2) - 1) < .03

print(f"T = {T:.0f} K, kT = {kT:.6f} eV")
print("overall atomic fractions W, Ti, Mo:", z)
print(f"interactions W-Ti, Ti-Mo, W-Mo: {OMEGA[0,1]:.3f}, "
      f"{OMEGA[1,2]:.3f}, {OMEGA[0,2]:.3f} eV")
print(f"hcp minus bcc: W, Mo {HCP_COST:.3f} eV; Ti {refs[1,1]:.6f} eV")
print(f"Ti transition: heat {TI_HEAT:.3f} eV, temperature {TI_TEMP:.0f} K")
print(f"zero-sum eigenvalues of Omega: {EIGS[0]:.5f}, {EIGS[1]:.5f} eV")
print(f"first hull (grid 20): {first[0]:.7f} eV/atom, {first[2]} vertices")
print(f"least D for first hull plane: {1000*first[1]:.4f} meV")
print(f"hull-Newton-test cycles: {cycles}")
for q in range(3):
    print(f"{NAMES[labels[q]]}: W {x[q,0]:.6f}, Ti {x[q,1]:.6f}, "
          f"Mo {x[q,2]:.6f}; amount {f[q]:.5f}")
print(f"mu W, Ti, Mo: {mu[0]:.7f}, {mu[1]:.7f}, {mu[2]:.7f} eV")
print(f"equilibrium energy: {G:.8f} eV/atom = "
      f"{G*E_CHARGE*6.02214076e23/1000:.5f} kJ/mol")
print("Newton residuals, mixed eV and fractions:",
      " ".join(f"{r:.1e}" for r in history))
print(f"Newton error ratio on halving the start error: {newton_ratio:.4f}")
print(f"global test passed, triangles examined: {triangles}")
for n, excess, limit in hull_rows:
    print(f"grid {n}: hull excess {1000*excess:.5f} meV/atom, "
          f"bound {1000*limit:.5f} meV/atom")
mixed_drive = energy(z, refs[0], kT) - G
print(f"single bcc minus equilibrium: {1000*mixed_drive:.4f} meV/atom")
for q in range(2):
    print(f"metastable bcc: W {xm[q,0]:.5f}, Ti {xm[q,1]:.5f}, "
          f"Mo {xm[q,2]:.5f}; amount {fm[q]:.5f}")
print(f"metastable pair minus equilibrium: {1000*(mum@z-G):.5f} meV/atom")
print(f"least hcp D for metastable plane: {1000*hcp_drive:.5f} meV")
print(f"Ti activity, hcp Ti reference: equilibrium {activity:.5f}, "
      f"single bcc {activity_mixed:.5f}")
print(f"TiO threshold pressure / pure Ti, no oxygen dissolved in either metal: equilibrium {activity**-2:.5f}, "
      f"single bcc {activity_mixed**-2:.5f}")
print(f"oxide threshold from linear program: {oxide_threshold:.7f} eV")

for temp in (900., 1000.):
    xt, ft, mt, lt, _, _ = equilibrium(z, temp)
    assert certify(xt, lt, mt, temp)[0]
    print(f"{temp:.0f} K: " + "; ".join(
        f"{NAMES[lt[q]]} W {xt[q,0]:.4f} Ti {xt[q,1]:.4f} amount {ft[q]:.4f}"
        for q in range(len(ft))))

# Sizes of neglected effects, with rough material inputs.
lattice_w, lattice_ti = .317e-9, .330e-9
volume = ((lattice_w + lattice_ti) / 2)**3 / 2
gamma, radius, modulus = .5, 10e-9, 200e9
capillary = 2 * gamma * volume / radius / E_CHARGE
critical = 2 * gamma * volume / (-hcp_drive * E_CHARGE)
strain = (lattice_ti - lattice_w) / lattice_w * (xm[0, 0] - xm[1, 0])
coherent = fm[0]*fm[1]*modulus*strain**2*volume / E_CHARGE
neighbours = 8
sro = [-(OMEGA[0, 1]*c[0]*c[1])**2 / (neighbours*kT) for c in (x[0], x[1], z)]
prefactor, barrier, oxygen = 1e-4, 5.5, .01
times = [radius**2 / (prefactor*np.exp(-q/kT)) for q in (barrier, barrier/2)]
print(f"rough inputs: interface {gamma:.1f} J/m2, radius {radius*1e9:.0f} nm, "
      f"modulus {modulus/1e9:.0f} GPa")
print(f"rough lattice lengths W, bcc Ti: {lattice_w*1e9:.3f}, "
      f"{lattice_ti*1e9:.3f} nm")
print(f"capillary shift: {1000*capillary:.3f} meV/atom; "
      f"critical hcp radius: {critical*1e9:.2f} nm")
print(f"coherent bcc pair: misfit {100*strain:.3f} percent, "
      f"strain energy {1000*coherent:.3f} meV/atom")
print(f"short-range order without Mo terms, {neighbours} neighbours: W-rich {1000*sro[0]:.4f}, "
      f"Ti-rich {1000*sro[1]:.4f}, single bcc {1000*sro[2]:.4f} meV/atom")
print(f"rough diffusion: prefactor {prefactor:.0e} m2/s, barriers "
      f"{barrier:.2f} eV lattice, {barrier/2:.2f} eV boundary")
print(f"time over {radius*1e9:.0f} nm: lattice {times[0]:.2e} s, "
      f"boundary {times[1]:.2e} s")
print(f"ideal dilution by {100*oxygen:.0f} at.% oxygen: Ti potential shift "
      f"{1000*kT*np.log(1-oxygen):.3f} meV")
print("no test failed")
```

Output:

```
T = 950 K, kT = 0.081865 eV
overall atomic fractions W, Ti, Mo: [0.6  0.34 0.06]
interactions W-Ti, Ti-Mo, W-Mo: 0.260, 0.020, 0.000 eV
hcp minus bcc: W, Mo 0.150 eV; Ti -0.007632 eV
Ti transition: heat 0.043 eV, temperature 1155 K
zero-sum eigenvalues of Omega: -0.26040, 0.07373 eV
first hull (grid 20): -0.0224126 eV/atom, 3 vertices
least D for first hull plane: -0.5111 meV
hull-Newton-test cycles: 2
bcc: W 0.857417, Ti 0.070277, Mo 0.072306; amount 0.68662
bcc: W 0.067588, Ti 0.872530, Mo 0.059881; amount 0.15186
hcp: W 0.006314, Ti 0.985888, Mo 0.007799; amount 0.16152
mu W, Ti, Mo: -0.0100897, -0.0087702, -0.2294083 eV
equilibrium energy: -0.02280018 eV/atom = -2.19988 kJ/mol
Newton residuals, mixed eV and fractions: 7.6e-03 3.5e-04 3.2e-07 4.2e-13
Newton error ratio on halving the start error: 4.0006
global test passed, triangles examined: 134
grid 20: hull excess 0.38757 meV/atom, bound 0.88271 meV/atom
grid 40: hull excess 0.13736 meV/atom, bound 0.31712 meV/atom
grid 80: hull excess 0.06582 meV/atom, bound 0.13335 meV/atom
grid 160: hull excess 0.00727 meV/atom, bound 0.01376 meV/atom
single bcc minus equilibrium: 7.3103 meV/atom
metastable bcc: W 0.86787, Ti 0.06842, Mo 0.06372; amount 0.66591
metastable bcc: W 0.06608, Ti 0.88133, Mo 0.05259; amount 0.33409
metastable pair minus equilibrium: 0.04340 meV/atom
least hcp D for metastable plane: -0.51491 meV
Ti activity, hcp Ti reference: equilibrium 0.98619, single bcc 1.32548
TiO threshold pressure / pure Ti, no oxygen dissolved in either metal: equilibrium 1.02820, single bcc 0.56918
oxide threshold from linear program: -0.0087702 eV
900 K: bcc W 0.8611 Ti 0.0561 amount 0.6951; hcp W 0.0047 Ti 0.9871 amount 0.3049
1000 K: bcc W 0.8531 Ti 0.0836 amount 0.6722; bcc W 0.0810 Ti 0.8659 amount 0.3278
rough inputs: interface 0.5 J/m2, radius 10 nm, modulus 200 GPa
rough lattice lengths W, bcc Ti: 0.317, 0.330 nm
capillary shift: 10.565 meV/atom; critical hcp radius: 205.19 nm
coherent bcc pair: misfit 3.288 percent, strain energy 5.082 meV/atom
short-range order without Mo terms, 8 neighbours: W-rich -0.3748, Ti-rich -0.3590, single bcc -4.2956 meV/atom
rough diffusion: prefactor 1e-04 m2/s, barriers 5.50 eV lattice, 2.75 eV boundary
time over 10 nm: lattice 1.51e+17 s, boundary 3.88e+02 s
ideal dilution by 1 at.% oxygen: Ti potential shift -0.823 meV
no test failed
```
